# Hole Emission from Aluminium Acceptors in 4H-SiC During a Nanosecond Ramp

A calculation of a fast-switched 4H-SiC junction must decide what charge to place in the depletion layer as it widens. If every aluminium acceptor ionizes at once, the charge density is $-qN_A$. If acceptor occupation cannot follow the voltage, newly depleted material carries only the charge of the acceptors that were already ionized before the holes were swept out. Both choices are simple to code, and they give different widths and fields. The emission time of a bound hole decides between them.

## The estimate on an envelope

Take an acceptor level $E_A=0.20$ eV above the valence edge, a hole-capture cross-section $\sigma=10^{-14}$ cm² and $T=300$ K. A neutral acceptor holds a hole, and ionization means releasing that hole to the valence band. The zero-field rate, derived below, is

$$e=\sigma\langle v\rangle\frac{N_V}{g}\,e^{-E_A/kT}.$$

Here $\langle v\rangle$ is the mean thermal speed, $N_V$ the effective valence-band density of states, and $g=4$ the ratio of neutral to negative state degeneracies. With a hole mass equal to the free-electron mass, $\langle v\rangle=1.08\times10^7$ cm/s and $N_V=2.51\times10^{19}$ cm⁻³. The prefactor $\sigma\langle v\rangle N_V/g$ is $6.7\times10^{11}$ s⁻¹. The Boltzmann factor is $\exp(-0.20/0.02585)=4.4\times10^{-4}$. Therefore

$$e\approx2.9\times10^8\ \mathrm{s^{-1}},\qquad \tau=1/e\approx3.4\ \mathrm{ns}.$$

An acceptor exposed for the whole 1 ns ramp emits with probability $1-e^{-0.295}\approx0.26$. The first answer is thus "some do, most do not". Two effects remain: most acceptors are exposed for less than the full ramp, and the junction field helps the hole to escape.

## Emission from detailed balance

Let $\xi$ be the Fermi level measured upward from the valence edge. For one parabolic band of mass $m$ and a nondegenerate hole gas, summing over wavevectors and two spins gives

$$p=2\int\frac{d^3k}{(2\pi)^3}\,e^{-\xi/kT-\hbar^2k^2/2mkT}=N_Ve^{-\xi/kT},\qquad N_V=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.$$

The mean speed follows from the Maxwell distribution. With $a=m/2kT$,

$$\langle v\rangle=\frac{\int_0^\infty v^3e^{-av^2}dv}{\int_0^\infty v^2e^{-av^2}dv}=\frac{1/(2a^2)}{\sqrt\pi/(4a^{3/2})}=\sqrt{\frac{8kT}{\pi m}}.$$

For a cross-section independent of energy, the capture rate per volume is $\sigma\langle v\rangle pN^-$, where $N^-$ and $N^0$ are the densities of negative and neutral acceptors.

A hole at the valence edge has energy zero, a bound hole has energy $-E_A$, and the hole chemical potential is $-\xi$. The neutral acceptor has one more hole than the negative one, so their statistical weights give

$$\frac{N^0}{N^-}=g\,e^{(E_A-\xi)/kT}.$$

In equilibrium emission balances capture, $eN^0=\sigma\langle v\rangle pN^-$. Substitution cancels $\xi$:

$$e=\sigma\langle v\rangle\frac{N_Ve^{-\xi/kT}}{g\,e^{(E_A-\xi)/kT}}=\sigma\langle v\rangle p_1,\qquad p_1=\frac{N_V}{g}e^{-E_A/kT}.$$

In a nondegenerate band the final states are nearly empty, so this rate also holds after the free holes have left. If recapture is negligible, $dN^0/dt=-eN^0$, and the probability of emission after a time $t$ is $1-e^{-et}$.

## What is already ionized

Consider an n⁺p diode with $N_A=2\times10^{16}$ cm⁻³ and no compensating donors. In the neutral p region $p=N^-$. The equilibrium relation $pN^-/N^0=p_1$ becomes

$$p^2=p_1(N_A-p),\qquad p=\tfrac12\left[-p_1+\sqrt{p_1^2+4p_1N_A}\right].$$

With $p_1=2.74\times10^{15}$ cm⁻³ this gives $p=6.16\times10^{15}$ cm⁻³. A fraction $f_0=p/N_A=0.31$ is therefore ionized before the depletion edge arrives. The other 69% must emit holes.

## Charge lag in a moving depletion layer

Let $x$ run from the junction into the p side, and let the depletion edge be sharp at $x=W(t)$. The voltage drops on the n⁺ side, in the undepleted p layer and in the contacts are neglected. The field magnitude and total potential are

$$F(x)=\frac q\varepsilon\int_x^W N^-(x')\,dx',\qquad U=\int_0^WF\,dx=\frac q\varepsilon\int_0^WxN^-\,dx.$$

The last form follows by exchanging the order of integration: charge at $x'$ contributes to the field at all $x<x'$, a length $x'$.

Before the ramp the diode has rested at zero bias, so acceptors in its initial depletion layer are taken as ionized. During the ramp the edge uncovers material with $N^-=f_0N_A$. Differentiating $U$, including its moving limit, gives

$$\dot U=\frac q\varepsilon Wf_0N_A\dot W+\frac{qe}\varepsilon\int_0^Wx(N_A-N^-)\,dx.$$

Define the lag potential

$$y=\frac{qN_AW^2}{2\varepsilon}-U.$$

It is the additional potential that the same width would support if all its acceptors were ionized. Since $\dot U+\dot y=qN_AW\dot W/\varepsilon$, the first term of $\dot U$ is $f_0(\dot U+\dot y)$. The second is $ey$. Hence

$$f_0\dot y+ey=(1-f_0)\dot U.$$

For a linear ramp $\dot U=R$, with $y(0)=0$, multiply by $e^{et/f_0}/f_0$. The left side becomes $d(ye^{et/f_0})/dt$, and integration from zero gives

$$y=(1-f_0)\frac Re\left(1-e^{-et/f_0}\right),\qquad W=\sqrt{\frac{2\varepsilon(U+y)}{qN_A}}.$$

Both $U$ and $y$ rise, so the edge advances throughout the ramp, as the derivation assumed. After the ramp, further emission makes the edge retreat, and this equation no longer applies.

Two limits show what the formula decides. For $et\ll f_0$, $1-e^{-et/f_0}\approx et/f_0$ and, with $U_0$ the initial potential,

$$U+y\approx U_0+Rt+\frac{1-f_0}{f_0}Rt=U_0+\frac{Rt}{f_0}.$$

This is frozen occupation: new material supplies only the fraction $f_0$ of its full charge. For a slow ramp $y$ tends to $(1-f_0)R/e$, and full ionization is a good approximation to the width when this is much smaller than $U$. The frozen limit fails on the time scale $f_0/e\approx1.0$ ns, shorter than $\tau$, because even a small emitted fraction matters beside the small initial charge.

## The constant-rate result

Let the built-in potential be 3 V and let the reverse voltage across the junction rise from 0 to 10 V in 1 ns, so that $U$ ends at 13 V. Take relative permittivity 10. Then

$$y=0.692\times(10\ \mathrm{V/ns})\times(3.39\ \mathrm{ns})\times(1-e^{-0.957})\approx14.5\ \mathrm V.$$

With instant ionization the final width would be 848 nm. With the lag it is

$$W=848\sqrt{\frac{13+14.5}{13}}\approx1230\ \mathrm{nm}.$$

The ionized fraction weighted by $x$, the weighting that matters for potential, is $U/(U+y)=0.47$. It includes the initially ionized layer and must not be read as an emission probability.

To count emission itself, consider the neutral acceptors uncovered in a time $dt$. Their number per area is $(1-f_0)N_A\dot W\,dt$, and a fraction $e^{-e(t_r-t)}$ survives to the ramp's end $t_r$. The emitted share is therefore

$$S=1-\frac1{W(t_r)-W(0)}\int_0^{t_r}e^{-e(t_r-t)}\dot W(t)\,dt.$$

It equals 0.17, less than the envelope value 0.26 because acceptors uncovered later have less time to emit. Stretching the same voltage ramp to 10 ns raises $S$ to 0.77.

## How the field changes the rate

After emission the acceptor is negative and attracts the departing hole. Along a direction at angle $\theta$ to the force on the hole, its potential energy in electron-volts is

$$\Phi(r)=-\frac q{4\pi\varepsilon r}-Fr\cos\theta.$$

For $\cos\theta>0$, setting $d\Phi/dr=0$ gives $r_m=[q/(4\pi\varepsilon F\cos\theta)]^{1/2}$. The two terms are equal there, so the barrier top lies below the zero-field band edge by

$$\Delta(\theta)=2\sqrt{\frac{qF\cos\theta}{4\pi\varepsilon}}=\sqrt{\frac{qF}{\pi\varepsilon}}\sqrt{\cos\theta}.$$

This is Poole–Frenkel lowering. Assume that each direction contributes a thermal rate proportional to $e^{\Delta/kT}$, while upstream directions keep their zero-field rate. With $\gamma=\sqrt{qF/\pi\varepsilon}/kT$, the square root in eV, and $\cos\theta=s^2$,

$$\frac{e(F)}{e(0)}=\frac12+\frac12\int_0^1e^{\gamma\sqrt{\cos\theta}}\,d(\cos\theta)=\frac12+\int_0^1se^{\gamma s}\,ds.$$

Integration by parts gives

$$\frac{e(F)}{e(0)}=\frac12+\frac{e^\gamma}\gamma-\frac{e^\gamma-1}{\gamma^2}=\frac12+\frac{1+(\gamma-1)e^\gamma}{\gamma^2}.$$

As $\gamma\to0$ the last fraction tends to 1/2, and the zero-field rate returns. In this model the emission time falls to 1 ns at 0.068 MV/cm. Emission of 95% within 1 ns needs 0.18 MV/cm held for the whole time.

The local rate now depends on the charge, so the junction was solved in 1 nm cells: Poisson's equation fixes $W$ and $F(x)$, then each exposed cell emits for a short time step. With constant $e$, this calculation agreed with the closed width within 0.3% for both ramps.

## Comparison

For the same 1 ns ramp, the three treatments give:

| Treatment | Final width (nm) | Peak field (MV/cm) | Emitted share |
|---|---:|---:|---:|
| Instant ionization | 848 | 0.307 | 1 |
| Constant rate | 1230 | 0.274 | 0.17 |
| Field-assisted | 1110 | 0.289 | 0.36 |

The share counts only acceptors that were neutral when the ramp uncovered them. Including those already negative, the field-assisted ionized fraction of the new zone is $0.31+0.69\times0.36\approx0.56$.

The peak field would speed emission 24-fold, so a share of only 0.36 may seem low. The peak, however, lies at the junction, where the acceptors were ionized beforehand. The new zone begins at 407 nm. Between the junction and that point the field falls by $qN_A\times407\ \mathrm{nm}/\varepsilon=0.307\times407/848\approx0.147$ MV/cm. The strongest field in the new zone is therefore $0.289-0.147\approx0.14$ MV/cm, reached at the end of the ramp. It is below the 0.18 MV/cm needed for 95% emission even over a full nanosecond, and it falls to zero at the edge.

For this device calculation, instant ionization makes the layer about 24% too narrow relative to the field-assisted result. Frozen occupation gives $848\sqrt{(3+10/0.308)/13}\approx1400$ nm, about 26% too wide. A rate equation for the acceptors is needed if errors of that size matter.

## How far the answer can be trusted

The assumed cross-section strongly affects the answer. With all else fixed, making it ten times smaller lowers the field-assisted share to 0.04, and making it ten times larger raises it to 0.85. The initial ionization does not change, because equilibrium does not depend on how quickly it is reached.

The level and degeneracy matter too. Raising $E_A$ to 0.22 eV lengthens the zero-field time to 7.4 ns; taking $g=2$ shortens it to 1.7 ns. These changes also alter $f_0$, so the shares cannot be found by rescaling the rate alone. The escaping hole may see a permittivity below the static value. Using 6.5 for its barrier, with 10 retained in Poisson's equation, raises the share to 0.44.

The ramp is imposed on the junction itself, not on the whole diode. In the field-assisted case the peak field rises by about 0.14 MV/cm in 1 ns, which requires a mean current density $\varepsilon\,\Delta F/t_r\approx125$ A/cm². With a mobility of 80 cm²/Vs and the initial hole density, this current drops about 0.16 V per micrometre of undepleted p layer. For a layer 10 µm thick the drop is about 1.6 V, and the external circuit must then be included.

Free holes leave quickly compared with the ramp: for the same mobility, dielectric relaxation takes about 11 ps and transit at the mean field about 12 ps. The transit figure uses the low-field mobility at 0.12 MV/cm, where it implies a drift speed near $10^7$ cm/s; velocity saturation at about that speed would roughly double the time, which is still short against 1 ns. Holes released near the edge, where the field is weak, take longer. Using the average density of departing holes, recapture is about 5% of zero-field emission. It can be stronger near the edge, where holes move slowly. The edge is blurred over a Debye length of about 48 nm, compared with a new zone of about 700 nm. With a smooth edge, Boltzmann-distributed holes, recapture at the edge and the width measured by the holes removed, the field-assisted width and peak field change by less than 1%, the share becomes about 0.38, and instant ionization is about 22% too narrow rather than 24%.

Tunnelling adds emission. A hole raised to an energy $\eta$ below the band edge gains a thermal factor $e^{\eta/kT}$ but must cross a triangular barrier. The semiclassical tunnelling exponent is

$$\frac2\hbar\int_0^{\eta/qF}\sqrt{2m(\eta-qFx)}\,dx=A\eta^{3/2},\qquad A=\frac{4\sqrt{2m}}{3\hbar qF}.$$

Maximizing $\eta/kT-A\eta^{3/2}$ gives $\sqrt\eta=2/(3AkT)$ and the maximum $4/[27A^2(kT)^3]=(q\hbar F)^2/[24m(kT)^3]$, with energies in joules. The exponential of this maximum is 1.17 at the peak field and about 1.04 at 0.14 MV/cm. The output lists the first value as the tunnelling estimate, but it is only the largest weight of any one energy, not the total enhancement. Many energies contribute, and for a short-range well their sum is

$$1+\int_0^{E_A}e^{\eta/kT-A\eta^{3/2}}\,\frac{d\eta}{kT},$$

which is about 3.2 at the peak field and 1.9 at 0.14 MV/cm. These factors must not be multiplied by the Poole–Frenkel factor, because the Coulomb attraction changes the barrier. The same semiclassical sum for the lowered Coulomb barrier, averaged over directions, raises the field-assisted rate by about 27% at the peak field and 12% at 0.14 MV/cm. This sum takes the transmission as $e^{-\mathcal A}$ below the top and 1 above it, with $\mathcal A$ the tunnelling exponent, which overcounts at a smooth barrier top where the transmission is 1/2. The uniform form $1/(1+e^{\mathcal A})$ gives about 8% and 2% instead. Tunnelling is left out of the table; in these estimates it would raise the emitted share by about 0.01 at most.

The parameters are rough values for a lightly doped p-type 4H-SiC epilayer. A SiC power device can instead block hundreds of volts or more in an n-type layer; the 10 V swing is small for that use. The peak field here is about 12% of a rough breakdown field of 2.5 MV/cm. Real layers contain donors: $10^{15}$ cm⁻³ of them changes neutrality to $p(p+N_D)=p_1(N_A-N_D-p)$ and raises the initially ionized fraction from 0.31 to 0.33. The net charge uncovered by the edge is, however, $N^--N_D=p$, and relative to the fully ionized value $N_A-N_D$ it falls from 0.31 to 0.29, so compensation slightly increases the lag. Real valence bands are also anisotropic and multiple, which changes $N_V$ and $\langle v\rangle$. Operating temperature also has a strong effect: at 450 K, with $\sigma$ fixed, the zero-field emission time is 0.11 ns, and an acceptor exposed for a full nanosecond would almost certainly ionize.

At 300 K and the assumed cross-section, the acceptors can ionize during the ramp, but only about a third of the newly exposed neutral ones do so in this model. The numerical output lists the inputs and main results.

## Computed values

```
Temperature: 300 K
Acceptor level: 0.2 eV
Hole-capture cross-section: 1e-14 cm^2
Degeneracy ratio: 4
Hole mass / electron mass: 1
Acceptor density: 2e+16 cm^-3
Relative permittivity: 10
Built-in potential: 3 V
Ramp voltage: 10 V
Ramp time: 1 ns
Thermal energy kT: 0.02585 eV
Valence-band density N_V: 2.509e+19 cm^-3
Mean hole speed: 1.076e+07 cm/s
Emission density p1: 2.739e+15 cm^-3
Zero-field emission rate: 2.948e+08 s^-1
Zero-field emission time: 3.392 ns
Time for 95% emission, zero field: 10.16 ns
Initial free-hole density: 6.158e+15 cm^-3
Initial ionized fraction: 0.3079
Emission share, exposed for full ramp: 0.2553
Lag potential, constant rate: 14.47 V
Moment-weighted fraction, constant rate: 0.4733
New-zone emitted share, constant rate: 0.166
Same share for 10 ns ramp: 0.769
New-zone emitted share, field-assisted: 0.358
Initial depletion width: 407.2 nm
Final width, instant ionization: 847.6 nm
Final width, constant rate: 1232 nm
Final width, field-assisted: 1109 nm
Peak field, instant ionization: 0.3067 MV/cm
Peak field, constant rate: 0.2735 MV/cm
Peak field, field-assisted: 0.2885 MV/cm
Largest barrier lowering: 0.1289 eV
Rate enhancement at peak field: 24.01
Field for 1 ns emission time: 0.06783 MV/cm
Field for 95% emission in 1 ns: 0.1785 MV/cm
Assisted share, sigma 10 times smaller: 0.0421
Assisted share, sigma 10 times larger: 0.848
Alternative escape permittivity: 6.5
Assisted share, alternative permittivity: 0.443
Zero-field time at g=2: 1.696 ns
Zero-field time at 0.22 eV: 7.354 ns
Zero-field time at 450 K: 0.1144 ns
Assumed hole mobility: 80 cm^2/Vs
Dielectric relaxation time: 11.2 ps
Hole transit time estimate: 11.8 ps
Recapture / zero-field emission estimate: 0.0546
Depletion-edge Debye length: 48.2 nm
Tunnelling enhancement estimate: 1.17
Assumed rough breakdown field: 2.5 MV/cm
Peak field / breakdown field: 0.115
```
